# The bulk field in an electron-depleted radio-frequency discharge: a numerical check

```python
# Result under test: a uniform plasma bulk carrying an electron current density
# of amplitude J at angular frequency omega needs the field amplitude
#     E = m J sqrt(nu^2 + omega^2) / (n e^2)
# n: electron density, nu: momentum-transfer collision frequency,
# m, e: electron mass and elementary charge. All amplitudes are peak values.
# Further parts size the effects left out: displacement and ion currents,
# modulation of nu by heating, directed drift, and density gradients.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.special import erf

e, m, eps0 = const.e, const.m_e, const.epsilon_0
J, freq, n, nu = 10.0, 13.56e6, 1e14, 1e9
omega, period = 2 * np.pi * freq, 1 / freq

# Orders of magnitude only for a CF4 etching discharge, not a matched data set;
# nu above is likewise a chosen value, not derived from CF4 data
pressure_torr, gas_T, Te = 0.3, 300.0, 4.0
alpha, nu_ion = 100.0, 1e7
mass_neg, mass_pos = 19 * const.atomic_mass, 69 * const.atomic_mass
bulk_length, gradient_length = 15e-3, 10e-3


def last_period(cycles, samples=2000):
    return (cycles - 1 + np.arange(samples) / samples) * period


def phasor(t, y):
    return 2 * np.mean(y * np.exp(-1j * omega * t))


def integrate(rhs, start, cycles, atol):
    t = last_period(cycles)
    sol = solve_ivp(rhs, (0, cycles * period), start, method="DOP853",
                    t_eval=t, rtol=1e-9, atol=atol, max_step=period / 40)
    assert sol.success
    return t, sol.y


# Main estimate
E = m * J * np.hypot(nu, omega) / (n * e**2)
E_dc = m * nu * J / (n * e**2)
sigma = n * e**2 / (m * (nu + 1j * omega))
lag = np.arctan(omega / nu)
u0 = J / (n * e)
excursion = u0 / omega
heating = 0.5 * J * E * np.cos(lag)
assert abs(E / 3600 - 1) < 0.02

# Test: average free-flight velocity gain over random times since last collision
def flight(s):
    gain = (1 - np.exp(-1j * omega * s / nu)) / (1j * omega)
    return np.exp(-s) * gain

response = (quad(lambda s: flight(s).real, 0, 50)[0]
            + 1j * quad(lambda s: flight(s).imag, 0, 50)[0])
assert abs(n * e**2 / m * response / sigma - 1) < 1e-6

# Test: follow velocity (in units of u0) and position (in units of u0/omega)
def electron(t, y):
    return [-e * E * np.cos(omega * t) / (m * u0) - nu * y[0], omega * y[0]]

t, y = integrate(electron, [0.0, 0.0], 6, 1e-11)
current = -n * e * u0 * y[0]
J_found = phasor(t, current)
assert abs(abs(J_found) / J - 1) < 1e-6
assert abs(np.angle(J_found) + lag) < 1e-6
assert abs(np.mean(current * E * np.cos(omega * t)) / heating - 1) < 1e-6
assert abs(np.ptp(y[1]) / 2 - 1) < 1e-4

# Fixed total current at constant nu: electrons, two ion species and
# displacement current
n_neg = alpha * n
n_pos = n_neg + n
def ion_sigma(density, mass):
    return density * e**2 / (mass * (nu_ion + 1j * omega))

sigma_ions = ion_sigma(n_neg, mass_neg) + ion_sigma(n_pos, mass_pos)
E_disp = J / abs(sigma + 1j * omega * eps0)
E_total = J / abs(sigma + sigma_ions + 1j * omega * eps0)

def circuit(t, y):
    field, j_e, j_neg, j_pos = y
    return [(J * np.cos(omega * t) - j_e - j_neg - j_pos) / eps0,
            n * e**2 * field / m - nu * j_e,
            n_neg * e**2 * field / mass_neg - nu_ion * j_neg,
            n_pos * e**2 * field / mass_pos - nu_ion * j_pos]

t, y = integrate(circuit, [0.0] * 4, 35, 1e-8)
assert abs(abs(phasor(t, y[0])) / E_total - 1) < 1e-5

# Heating within the cycle: nu ~ sqrt(random energy W), loss rate W/tau.
# The electron current is held sinusoidal; the field changes found here do not
# carry over to a sinusoidal total current, where displacement current takes
# up much of the harmonic
W0 = 1.5 * Te
drift_energy = 0.5 * m * u0**2 / e
tau = W0 / (nu * drift_energy)
swing = 1 / np.sqrt(1 + (4 * omega * tau)**2)
phi = np.arctan(4 * omega * tau)

def energy(t, W):
    friction_heat = 2 * drift_energy * nu * np.sqrt(W / W0)
    return friction_heat * np.cos(omega * t)**2 - W / tau

t, y = integrate(energy, [W0], 12, 1e-10)
nu_t = nu * np.sqrt(y[0] / W0)
nu_formula = nu * (1 + swing * np.cos(2 * omega * t - phi))
assert np.max(abs(nu_t / nu_formula - 1)) < 1e-5
E_t = m * u0 / e * (nu_t * np.cos(omega * t) - omega * np.sin(omega * t))
E_peak = np.max(abs(E_t))
E_fund = m * u0 / e * abs(nu * (1 + swing / 2 * np.exp(-1j * phi)) + 1j * omega)
assert abs(abs(phasor(t, E_t)) / E_fund - 1) < 1e-5

# Directed drift: hard-sphere friction of a drifting Maxwellian at peak drift
s = np.sqrt(drift_energy / Te)
drag = (np.exp(-s**2) / np.sqrt(np.pi) * (s + 1 / (2 * s))
        + erf(s) * (s**2 + 1 - 1 / (4 * s**2)))
drag_factor = drag / (8 * s / (3 * np.sqrt(np.pi)))

def drag_density(mu, v):
    return (2 * np.pi * v**4 * mu * np.pi**-1.5
            * np.exp(-(v**2 + s**2 - 2 * v * s * mu)))

drag_direct = dblquad(drag_density, 0, 8, -1, 1)[0]
assert abs(drag_direct / drag - 1) < 1e-6

# Field that balances electron pressure in a density gradient; it is static
# only for a fixed density profile and a constant Te
E_gradient = Te / gradient_length
# Test: Maxwellian with exponential density must be stationary in this field
v_th = np.sqrt(2 * e * Te / m)
def distribution(x, v):
    return np.exp(-x / gradient_length - (v / v_th)**2)

x, v = 0.3 * gradient_length, 0.7 * v_th
dx, dv = 1e-4 * gradient_length, 1e-4 * v_th
stream = v * (distribution(x + dx, v) - distribution(x - dx, v)) / (2 * dx)
force = (-e * E_gradient / m
         * (distribution(x, v + dv) - distribution(x, v - dv)) / (2 * dv))
assert abs(stream + force) < 1e-6 * abs(stream)

gas_density = pressure_torr * const.torr / (const.k * gas_T)
E_rich = m * J * np.hypot(nu, omega) / (100 * n * e**2)

def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")

def change(value):
    return 100 * (value / E - 1)

print("INPUTS (peak amplitudes)")
show("electron current density", J, "A/m^2")
show("same, converted", J * 0.1, "mA/cm^2")
show("frequency", freq / 1e6, "MHz")
show("electron density", n, "m^-3")
show("collision frequency", nu, "s^-1")
print("MAIN ESTIMATE")
show("angular frequency", omega, "rad/s")
show("omega/nu", omega / nu, "(ratio)", 3)
show("conductivity modulus", abs(sigma), "S/m")
show("field without inertia", E_dc / 1e3, "kV/m")
show("bulk field amplitude", E / 1e3, "kV/m")
show("same, converted", E / 100, "V/cm", 3)
show("inertia raises field by", 100 * (E / E_dc - 1), "%", 2)
show("current lag", np.degrees(lag), "degrees", 3)
show("field with 100 times more electrons, same nu", E_rich / 1e3, "kV/m", 3)
show("drift speed amplitude", u0, "m/s", 3)
show("peak drift energy", drift_energy, "eV", 3)
show("excursion amplitude", excursion * 1e3, "mm", 3)
show("mean heating", heating / 1e3, "kW/m^3", 3)
print("ROUGH CF4 REGIME")
show("pressure", pressure_torr, "Torr")
show("gas temperature", gas_T, "K")
show("electron temperature", Te, "eV")
show("negative ions per electron", alpha, "(ratio)")
show("ion collision frequency", nu_ion, "s^-1")
show("bulk length", bulk_length * 1e3, "mm")
show("voltage amplitude over bulk", E * bulk_length, "V", 3)
show("gas density", gas_density, "m^-3", 3)
show("reduced field amplitude", E / gas_density / 1e-21, "Td", 3)
print("NEGLECTED EFFECTS")
show("displacement/electron current", omega * eps0 / abs(sigma), "(ratio)", 3)
show("ion/electron current", abs(sigma_ions / sigma), "(ratio)", 3)
show("field, 10 A/m^2 electron + displacement", E_disp / 1e3, "kV/m")
show("field, 10 A/m^2 total with ions", E_total / 1e3, "kV/m")
show("change for total with ions", change(E_total), "%", 2)
show("rf period", period * 1e9, "ns", 3)
show("energy turnover time tau", tau * 1e9, "ns", 3)
show("swing of nu about its mean, +/-", 100 * swing, "%", 2)
show("fundamental field, modulated nu", E_fund / 1e3, "kV/m", 3)
show("change of fundamental", change(E_fund), "%", 2)
show("peak field, modulated nu", E_peak / 1e3, "kV/m", 3)
show("change of peak", change(E_peak), "%", 2)
show("friction rise from peak drift", 100 * (drag_factor - 1), "%", 2)
show("density gradient length", gradient_length * 1e3, "mm")
show("gradient field", E_gradient / 1e3, "kV/m", 2)
show("gradient field / bulk field", 100 * E_gradient / E, "%", 2)
print("success")
```

Printed output:

```
INPUTS (peak amplitudes)
electron current density: 10 A/m^2
same, converted: 1 mA/cm^2
frequency: 13.56 MHz
electron density: 1e+14 m^-3
collision frequency: 1e+09 s^-1
MAIN ESTIMATE
angular frequency: 8.52e+07 rad/s
omega/nu: 0.0852 (ratio)
conductivity modulus: 0.002808 S/m
field without inertia: 3.549 kV/m
bulk field amplitude: 3.562 kV/m
same, converted: 35.6 V/cm
inertia raises field by: 0.36 %
current lag: 4.87 degrees
field with 100 times more electrons, same nu: 0.0356 kV/m
drift speed amplitude: 6.24e+05 m/s
peak drift energy: 1.11 eV
excursion amplitude: 7.33 mm
mean heating: 17.7 kW/m^3
ROUGH CF4 REGIME
pressure: 0.3 Torr
gas temperature: 300 K
electron temperature: 4 eV
negative ions per electron: 100 (ratio)
ion collision frequency: 1e+07 s^-1
bulk length: 15 mm
voltage amplitude over bulk: 53.4 V
gas density: 9.66e+21 m^-3
reduced field amplitude: 369 Td
NEGLECTED EFFECTS
displacement/electron current: 0.269 (ratio)
ion/electron current: 0.0432 (ratio)
field, 10 A/m^2 electron + displacement: 3.515 kV/m
field, 10 A/m^2 total with ions: 3.522 kV/m
change for total with ions: -1.1 %
rf period: 73.7 ns
energy turnover time tau: 5.42 ns
swing of nu about its mean, +/-: 48 %
fundamental field, modulated nu: 3.98 kV/m
change of fundamental: 12 %
peak field, modulated nu: 4.74 kV/m
change of peak: 33 %
friction rise from peak drift: 5.4 %
density gradient length: 10 mm
gradient field: 0.4 kV/m
gradient field / bulk field: 11 %
success
```
